# Why smooth confinement suppresses nanocrystal Auger recombination, and by how much

## What goes wrong

A nanocrystal that holds an extra charge can lose its photon: the electron and hole recombine, and the third carrier takes the energy. A designer who knows only that smooth confinement helps can then make two costly errors. One is to grade an interface too little to matter. The other is to read the Fourier tails of the ground states as Auger rates. In the example below the tails differ by a factor of about $3\times10^{40}$, while a model with true final states gives, at equal ground energy, a rate ratio of about $3\times10^{-10}$, and for another carrier in the same crystal no dependable suppression.

The tails do show the mechanism. The third carrier must leave with a large momentum, and a sharp wall supplies large momenta readily while a smooth potential does not. The size of the effect depends on what else can supply momentum.

## How much momentum is needed

Take motion along one axis $x$, a parabolic band of mass $m$, and one carrier, electron or hole, whose energy is counted upward from the bottom of its well. Its ground energy is $E_0$, and recombination gives it a further energy $E_A$. With $\varepsilon=E_A/E_0$, its final wave number $k$ where the potential is zero obeys

$$\frac{\hbar^2k^2}{2m}=E_0+E_A .$$

For an infinite square well of width $L$, $E_0=\hbar^2q^2/2m$ with $q=\pi/L$, so

$$\frac{k^2}{q^2}=1+\varepsilon .$$

A light carrier in a small well has large $E_0$ and small $\varepsilon$. A heavy carrier in a large well has large $\varepsilon$ and needs a momentum far above that typical of its ground state.

By the golden rule the Auger rate is proportional to $|\langle f|U|0\rangle|^2$ times the density of final states, where $U(x)$ is the Coulomb potential of the recombining pair. If $f$ were a plane wave and $U$ nearly constant, the matrix element would be proportional to the ground-state amplitude

$$\phi(k)=\frac{1}{\sqrt{2\pi}}\int\psi_0(x)e^{-ikx}dx .$$

This is why one looks at the tails. The picture is incomplete, because a constant $U$ cannot connect two orthogonal eigenstates; that defect is repaired further on.

## The two tails

**Square well.** The ground state is $\psi_0=\sqrt{2/L}\cos qx$ for $|x|<L/2$ and zero outside. Write $\Phi=\int\psi_0e^{-ikx}dx$. Integrate $\psi_0''$ by parts twice. The boundary term in $\psi_0$ vanishes at the walls, but the one in $\psi_0'$ does not:

$$\int\psi_0''e^{-ikx}dx=\left[\psi_0'e^{-ikx}\right]_{-L/2}^{L/2}-k^2\Phi .$$

Inside the well $\psi_0''=-q^2\psi_0$, so the left side is $-q^2\Phi$. The wall slopes are $\psi_0'(\pm L/2)=\mp q\sqrt{2/L}$, hence

$$(k^2-q^2)\Phi=-2q\sqrt{\frac2L}\cos\frac{kL}{2}.$$

The whole transform comes from the two kinks. Dividing by $\sqrt{2\pi}$ and squaring,

$$|\phi|^2=\frac{4q^2}{\pi L}\,\frac{\cos^2(kL/2)}{(k^2-q^2)^2}.$$

The cosine is interference between the two walls. It can vanish at a particular size, so a single square well may look harmless by accident. Replacing $\cos^2$ by its mean, $1/2$, and using $q^2=\pi^2/L^2$ gives the averaged density

$$\overline{|\phi|^2}=\frac{2\pi}{L^3(k^2-q^2)^2},$$

which falls as $k^{-4}$.

**Harmonic well.** Here $\psi_0=\pi^{-1/4}l^{-1/2}e^{-x^2/2l^2}$ with $l^2=\hbar/m\omega$. Completing the square gives $\int e^{-x^2/2l^2-ikx}dx=\sqrt{2\pi}\,l\,e^{-k^2l^2/2}$, so

$$|\phi|^2=\frac{l}{\sqrt\pi}e^{-k^2l^2}.$$

There is no kink and no power-law tail.

**Ratio.** A fair comparison must say what is held fixed. Equal ground energy means $\hbar\omega/2=\hbar^2/2ml^2=\hbar^2q^2/2m$, so $l=1/q=L/\pi$. Then $k^2l^2=1+\varepsilon$ and $k^2-q^2=q^2\varepsilon$, and the harmonic density divided by the averaged square-well density is

$$R=\frac{1}{q\sqrt\pi}\,e^{-1-\varepsilon}\,\frac{\pi^3}{q^3}\,\frac{q^4\varepsilon^2}{2\pi}=\frac{\pi^{3/2}}{2}\,\varepsilon^2e^{-1-\varepsilon}.$$

Setting the derivative to zero puts the maximum at $\varepsilon=2$, where $R\approx0.55$. At equal energy the harmonic tail therefore lies below the averaged square-well tail for every positive $\varepsilon$.

At equal energy, however, the harmonic state is wider. To separate shape from size, one can match the rms width. For the box,

$$\langle x^2\rangle=\frac1L\int_{-L/2}^{L/2}x^2(1+\cos2qx)\,dx=L^2\left(\frac1{12}-\frac1{2\pi^2}\right),$$

and for the oscillator $\langle x^2\rangle=l^2/2$. One can also match the kinetic energy: $\hbar^2/4ml^2=\hbar^2q^2/2m$ gives $l=1/(\sqrt2\,q)$. Both choices make $l$ smaller and the Gaussian tail larger, but at large enough $k$ a Gaussian still falls below a power.

## Why the wall matters with true final states

Let the field of the recombining pair vary slowly, so that $U\propto x$ across the crystal. For $H=-(\hbar^2/2m)\partial_x^2+V(x)$,

$$[H,x]=-\frac{\hbar^2}{m}\partial_x .$$

The kinetic term commutes with $\partial_x$, and $[V,\partial_x]=-V'$, so

$$[H,[H,x]]=\frac{\hbar^2}{m}V'.$$

Between eigenstates each commutator with $H$ gives a factor $E_f-E_0=E_A$. Therefore

$$E_A^2\,\langle f|x|0\rangle=\frac{\hbar^2}{m}\langle f|V'|0\rangle .$$

In a uniform field the carrier can be ejected only through the confining force $-V'$. An abrupt wall concentrates that force at a point, where the fast oscillation of $f$ cannot average it out. A force that rises and falls smoothly over a final wavelength or more is largely cancelled.

For the harmonic well $V'=m\omega^2x$, and the identity becomes $[E_A^2-(\hbar\omega)^2]\langle f|x|0\rangle=0$. Every element beyond the first excited state vanishes.

For the box, set $t=x/L+1/2$ and $\psi_n=\sqrt{2/L}\sin n\pi t$, with $n=1$ the ground state. The constant shift drops out by orthogonality. Since $2\sin n\pi t\sin\pi t=\cos(n-1)\pi t-\cos(n+1)\pi t$, and $\int_0^1t\cos p\pi t\,dt=-2/p^2\pi^2$ for odd $p$, even $n$ gives

$$\frac{\langle n|x|1\rangle}{L}=-\frac2{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]=-\frac{8n}{\pi^2(n^2-1)^2}.$$

The element falls as $n^{-3}$, faster than the $k^{-2}$ of the bare amplitude, because the final state also vanishes at the wall. It is still a power law, whereas the harmonic element is zero.

## When the Coulomb field supplies momentum too

The field of a recombining pair is not uniform. A planar model shows what its structure does. Let the transition dipole point along $x$ (a simplification for heavy holes, discussed under the limits of the model), and let electron and hole share the envelope $\psi_0$. The pair then acts as a polarization proportional to $\psi_0^2$. With no free charge the displacement field is zero, so the electric field is proportional to the polarization. Dropping the common strength,

$$U'(x)=\psi_0^2(x),\qquad U(0)=0 .$$

**Box.** Integrating $2\sin^2\pi s$ from $1/2$ to $t$ gives $U=t-\frac12-\sin(2\pi t)/2\pi$. The first part was found above. For the second, $2\sin\pi t\sin2\pi t=\cos\pi t-\cos3\pi t$, and $\int_0^1\sin n\pi t\cos p\pi t\,dt=2n/\pi(n^2-p^2)$ for $n+p$ odd, so

$$\langle n|\sin2\pi t|1\rangle=\frac{2n}\pi\left[\frac1{n^2-1}-\frac1{n^2-9}\right]=-\frac{16n}{\pi(n^2-1)(n^2-9)}.$$

Multiplying by $-1/2\pi$ and adding the first part,

$$M_{\rm box}=\frac{8n}{\pi^2(n^2-1)}\left[\frac1{n^2-9}-\frac1{n^2-1}\right]=\frac{64n}{\pi^2(n^2-1)^2(n^2-9)} .$$

**Harmonic well.** With $y=x/l$, $U=\frac12{\rm erf}(y)$, and for odd $n$, now counted from $n=0$,

$$M_{\rm ho}=\frac{1}{2\sqrt{\pi\,2^nn!}}\int H_n(y)e^{-y^2}{\rm erf}(y)\,dy .$$

Since $H_ne^{-y^2}=-(H_{n-1}e^{-y^2})'$, integration by parts turns the integral into $(2/\sqrt\pi)\int H_{n-1}e^{-2y^2}dy$. The generating function $\sum_jH_js^j/j!=e^{2sy-s^2}$ gives

$$\int e^{-2y^2+2sy-s^2}dy=\sqrt{\frac\pi2}\,e^{-s^2/2}.$$

Reading off the power $s^{2p}$, with $n=2p+1$,

$$|M_{\rm ho}|=\frac1{\sqrt{2\pi}}\,\frac{(2p)!}{2^pp!\sqrt{2^nn!}} .$$

Squaring, and using $(2p)!/p!^2\approx4^p/\sqrt{\pi p}$ for large $p$,

$$|M_{\rm ho}|^2\approx\frac{1}{4\pi\sqrt{\pi p}\,(2p+1)\,4^p}.$$

At equal energy $\hbar\omega=2E_0$, so $n=E_A/\hbar\omega=\varepsilon/2$ and the decay is $2^{-\varepsilon/2}=e^{-0.35\varepsilon}$ instead of $e^{-\varepsilon}$. The weaker exponent has a simple origin. The product of the carrier's envelope and the field is $\psi_0^3\propto e^{-3y^2/2}$, whose squared transform is proportional to $e^{-k^2l^2/3}$. Three ground-state envelopes share the momentum, and the exponent drops to about a third. This plane-wave estimate is approximate: it gives 0.333 against the exact $\ln2/2=0.347$, and it is poorer for a field that varies more slowly.

**Rates.** Smooth over final levels by dividing each squared element by the spacing of odd-parity levels. In the box $E_n=n^2E_0$, and a step of two in $n$ costs about $4nE_0$; in the oscillator it costs $2\hbar\omega$. At equal energy the harmonic/square rate ratio is

$$\rho=\sqrt{1+\varepsilon}\,\frac{|M_{\rm ho}|^2}{M_{\rm box}^2}\approx\frac{\pi^{5/2}}{2048}\,\varepsilon^4\,2^{-\varepsilon/2}.$$

The last form follows for large $\varepsilon$ from $M_{\rm box}^2\approx(64/\pi^2)^2\varepsilon^{-5}$ and $|M_{\rm ho}|^2\approx2\pi^{-3/2}\varepsilon^{-3/2}2^{-\varepsilon/2}$. Smooth confinement still wins at large $\varepsilon$, but by much less than $R$ suggests.

## How large: an InP-like nanocrystal

Take $L=6$ nm and rough typical values for InP: bulk gap 1.34 eV, electron mass 0.08 and heavy-hole mass 0.60 free-electron masses. The ground energies per axis are 0.1306 eV for the electron and 0.01741 eV for the heavy hole. With three axes, and no electron–hole attraction,

$$E_A=1.34+3(0.1306+0.0174)=1.784\ \text{eV}.$$

This energy is held fixed in all comparisons. The carrier is ejected along one axis while its motion along the others is unchanged.

**Heavy hole.** Here $\varepsilon=1.784/0.01741=102.5$, and with $q=0.5236$ nm$^{-1}$ the final wave number is $k=0.5236\sqrt{103.5}=5.33$ nm$^{-1}$. The averaged square-well tail density is $3.7\times10^{-5}$ nm. The harmonic one, at equal energy with $l=1.91$ nm, is $1.2\times10^{-45}$ nm, so $R\approx3\times10^{-41}$. At equal rms width, $l=1.53$ nm, the tail ratio is $2\times10^{-25}$; at equal kinetic energy, $l=1.35$ nm, it is $7\times10^{-19}$. The matching rule alone moves the answer by 22 orders of magnitude, which is reason enough not to quote a tail ratio as a device figure.

For the planar rate ratio the box level is $n=\sqrt{103.5}=10.2$, interpolated between levels, so $M_{\rm box}\approx6.6\times10^{-5}$. The oscillator level is $n\approx51$, which gives $|M_{\rm ho}|^2\approx1.3\times10^{-19}$. Hence

$$\rho\approx10.2\times\frac{1.3\times10^{-19}}{4.4\times10^{-9}}\approx3\times10^{-10}.$$

At equal rms width it is $1.1\times10^{-4}$, and at equal kinetic energy about 0.02. Within the one-band model this channel is thus suppressed under all three matchings, but the factor ranges from about 50 to about three billion. These figures hold $E_A$ at 1.784 eV. At equal rms width or equal kinetic energy the harmonic ground energies are higher than those of the box; if $E_A$ is allowed to rise with them, to 2.03 and 2.23 eV, the two ratios fall to about $4\times10^{-6}$ and $2\times10^{-4}$.

**Electron.** Now $\varepsilon=13.7$ and $k=2.0$ nm$^{-1}$. The tail ratio at equal energy is $2\times10^{-4}$, which looks useful. The planar rate ratio is 0.45 at equal energy, 3.1 at equal rms width and about 7 at equal kinetic energy (about 0.6, 4 and 9 if the logarithm of the box element is interpolated between the actual levels instead): at equal size the harmonic well is the worse one. If $E_A$ rises with the harmonic ground energies, the last two values become about 2 and 3. With so few levels below the final energy the interpolation is crude, and these values say only that there is no strong suppression. Smoothness gives this channel no dependable protection here.

## Finite barriers and graded interfaces

A parabola cannot continue to the ejection energy in a real crystal. Its turning point would lie at $l\sqrt{1+\varepsilon}=19.4$ nm from the centre, far outside a 6 nm dot. What can be made is a finite well with graded walls:

$$V(x)=V_0\left[1+\tfrac12\tanh\frac{x-a}{w}-\tfrac12\tanh\frac{x+a}{w}\right].$$

Each wall rises from 10% to 90% of $V_0$ over about $2.2w$. With $V_0=0.5$ eV, the heavy hole leaves into a true continuum state with $k=4.53$ nm$^{-1}$ outside, a wavelength of 1.39 nm. Averaging over eight half-widths $a$ from 2.65 to 3.26 nm reduces the interference between walls but does not remove it. Relative to the nearly abrupt wall, $w=0.02$ nm, the rates are:

| $w$ (nm) | uniform field | planar field |
|---|---|---|
| 0.30 | 0.17 | 0.98 |
| 0.60 | 0.005 | 0.39 |
| 1.00 | 0.00005 | 0.08 |

These averages depend on the range of sizes chosen. Moving its centre between 2.85 and 3.3 nm, or changing its length between 0.6 and 1.2 nm, gives roughly 0.15–0.21, 0.004–0.008 and 0.00004–0.00008 in the uniform field, and 0.6–1.6, 0.29–0.45 and 0.06–0.3 in the planar field. Only the trends should be read from the table.

The uniform-field column isolates the wall force, and it collapses once the wall is about as thick as the final wavelength. For the three graded walls, the element of $x$ and the value obtained from the force $V'$ were computed separately, and they agreed within 2% of the largest element in each set.

The planar column responds much more slowly. For a general $U$ the same double commutator contains the term $(\hbar^2/m)U'V'$ together with terms in $U''$ and higher derivatives of $U$, which vanish in a uniform field. In the planar field $U'=\psi_0^2$, so these derivatives depend on the wall too, through the ground state. The calculation does not separate the terms. At $w=0.30$ nm the change in the planar rate is smaller than the spread caused by the choice of sizes, so the entry 0.98 means only that the ratio is of order one. The planar column also gives the electron the envelope of the heavy hole. With an electron of mass 0.08 in a well of the same shape and depth, so that $U'=\psi_e\psi_h$, the three ratios become about 0.5–1.3, 0.15–0.22 and 0.008–0.03.

The range of $a$ and the energy $E_A$ were held fixed in this comparison, but the ground energy was not: it rises from 0.014 to 0.031 eV between the sharpest and softest wall. The table therefore includes a change in the shape of the ground state as well as the softening of the wall. The effect is large: if $a$ is widened so that the ground energy stays near 0.014 eV, which takes $a\approx4.1$ nm at $w=1$ nm, the planar ratios are about 0.5–0.7, 0.05–0.09 and 0.001, depending on the sizes averaged.

The shape of the grade matters as much as its width. A linear ramp with the same 10–90% width has a corner at each end, and the inner corner lies where the ground state is large. With the ground energy held fixed, the planar ratios for linear ramps lie between about 0.8 and 1.8, depending on the sizes averaged, so almost no benefit remains. Rounding only the inner corner of the widest ramp helps by an amount that depends strongly on how gently it is done: a slope that builds up as a logistic curve with a 10–90% width of 1.3 nm brings the ratio down to about 0.03–0.08, while a sine-squared build-up completed within 1.3 nm gives only 0.3–1. Rounding only the outer corner changes almost nothing. In the uniform field the widest linear ramp still lowers the rate, to about 0.02–0.04 of the abrupt-wall value, but far less than the smooth profile does.

## What the model leaves out

The masses and gap are rough values for InP, and 6 nm is a plausible dot size, but a parabolic heavy-hole band followed 1.8 eV into the valence band is far outside its safe range. The same holds for the electron, which ends about 2 eV above the conduction-band edge, where the band is strongly nonparabolic and higher valleys are open. A rough Kane correction raises its $k$ from 2.0 to about 3.0–3.4 nm$^{-1}$, depending on the nonparabolicity parameter and on whether the transverse energy is counted, lowers the tail ratio to somewhere between a few times $10^{-15}$ and a few times $10^{-11}$, and gives planar rate ratios of about 0.01–0.09 at equal energy and 2–5 at equal rms width. The single band is another strong assumption. A heavy hole moving only along $x$ has Bloch orbitals perpendicular to $x$, and so no transition dipole along $x$; such a dipole needs band mixing or confinement along the other axes. The planar field therefore illustrates what a structured field can do and is not the actual field of a heavy-hole pair. A real valence band mixes heavy and light holes. If the hole can leave as a light hole of mass 0.10, it needs only $k=2.17$ nm$^{-1}$, and the equal-energy tail ratio rises from $3\times10^{-41}$ to $2\times10^{-5}$. How much of this channel is open depends on the mixing, which is not computed here. The finite barrier matters as well: in the planar field a soft wall with $w=1$ nm lowers the rate by about one order of magnitude at fixed $a$ and about three at fixed ground energy, not by ten. None of these figures is a prediction for a device.

Temperature adds a further uncertainty. At 300 K the first excited heavy-hole level along one axis has a Boltzmann factor of 0.13 in the square well and 0.26 in the harmonic well, whose levels are closer together. Such states have broader momentum tails. If the third carrier is spread thermally over the levels along $x$ while the recombining pair stays in its ground state, the equal-energy planar ratio for the heavy hole rises from $3\times10^{-10}$ to about $8\times10^{-9}$; at equal rms width it only doubles. The other figures leave thermal excitation out, and none includes three-dimensional Coulomb fields.

## What to do about it

1. **Find the channel first.** Compute $\varepsilon=E_A/E_0$ for each carrier that can be ejected. In this model smooth confinement is effective for the heavy hole at $\varepsilon\approx100$ and unreliable for the electron at $\varepsilon\approx14$. If the electron channel dominates the loss, a smoother wall is not a dependable cure. In finite graded wells with a parabolic band and $w=1$ nm, the electron's planar-field rate with $U'=\psi_e^2$ is about 0.3–1 times the abrupt-wall value at fixed ground energy and about 4–25 times at fixed half-width, depending on the sizes averaged; with $U'=\psi_e\psi_h$ it exceeds the abrupt-wall value under both matchings.

2. **Grade smoothly, over a final wavelength or more.** For the heavy hole here that means a 10–90% width of about 1.3 to 2.2 nm and a profile without corners; a linear ramp of the same width gives almost no suppression in the planar field. A width of 0.7 nm removes most of the wall contribution in a uniform field but changes the planar-field rate by no more than about a factor of two. If light-hole ejection is open, its wavelength is longer, $2\pi/2.17\approx2.9$ nm inside the well, and grading is less reliable. In a simple planar-field estimate with a heavy-hole initial state and a light-hole final state, $w=1$ nm lowers the rate about ten- to thirtyfold if the well is widened to hold the ground energy, but raises it at fixed half-width by a factor between about 2 and 25, depending on the sizes averaged (about 1 to 12 with separate electron and hole envelopes).

3. **Compare like with like.** Grading changes the ground energy and the size of the state, and an abrupt dot may sit at an interference minimum. Compare series of sizes, and state whether emission energy or size is held fixed.

4. **Use tails for diagnosis and matrix elements for numbers.** A power-law tail reveals a sharp feature that can supply momentum. A rate estimate needs the true final states, the Coulomb field and, for holes, the mixed valence bands.

The numerical output below lists the main values. The ranges for other choices of size, the finite-well ratios at fixed ground energy, those with separate electron and hole envelopes, those for electron and light-hole ejection and for linear ramps, the planar ratios at equal kinetic energy and those with a changed $E_A$, the thermal estimate and the Kane estimates come from additional calculations not listed there.

## Numbers as computed

```
well width L = 6.0 nm; bulk gap = 1.34 eV
masses (m0): electron 0.08, heavy hole 0.60, light hole 0.10
ground energy per axis, electron = 0.1306 eV
ground energy per axis, heavy hole = 0.01741 eV
Auger energy EA = 1.784 eV
eps = EA/E0: heavy hole 102.5, electron 13.66
q = pi/L = 0.5236 1/nm
final k: heavy hole 5.326, electron 2.005 1/nm
l at equal energy = 1.910 nm
l at equal rms width = 1.534 nm
l at equal kinetic energy = 1.350 nm
rms width of square-well state = 1.085 nm
heavy-hole mean square-well tail density = 3.686e-05 nm
heavy-hole harmonic tail density, equal energy = 1.244e-45 nm
tail ratio harmonic/square, equal energy: hole 3.38e-41, electron 2.23e-04
tail ratio harmonic/square, equal rms width: hole 2.45e-25, electron 3.26e-02
tail ratio harmonic/square, equal kinetic energy: hole 7.02e-19, electron 2.41e-01
planar-field rate ratio harmonic/square, equal energy: hole 3.02e-10, electron 4.50e-01
planar-field rate ratio harmonic/square, equal rms width: hole 1.13e-04, electron 3.07e+00
check at eps = 8: ratio by quadrature 0.02199, formula 0.02199
light-hole final k = 2.174 1/nm
tail ratio at light-hole k, equal energy = 2.38e-05
harmonic turning point at final energy = 19.4 nm from centre
kT at 300 K = 0.0259 eV
heavy-hole first gap: square 0.0522, harmonic 0.0348 eV
Boltzmann factor of first excited level: square 0.133, harmonic 0.260
finite barrier = 0.50 eV; heavy-hole k outside = 4.527 1/nm
half-widths averaged: 2.653 to 3.260 nm
interface w = 0.02 nm: relative rate uniform field 1.00e+00, planar field 1.00e+00, E0 0.0144 eV
interface w = 0.30 nm: relative rate uniform field 1.68e-01, planar field 9.78e-01, E0 0.0159 eV
interface w = 0.60 nm: relative rate uniform field 4.84e-03, planar field 3.89e-01, E0 0.0201 eV
interface w = 1.00 nm: relative rate uniform field 4.60e-05, planar field 7.55e-02, E0 0.0312 eV
```
